# How Lead Inductance Inflates a 1 MHz MOS Capacitance Reading

## Problem

A MOS capacitor with capacitance $C=1\ \mathrm{nF}$ is connected to a capacitance meter through leads with a total series inductance $L=1\ \mathrm{\mu H}$. The meter works at $f=1\ \mathrm{MHz}$ and attributes all of the reactive current to a capacitor at its terminals.

(a) Show that the reading is about 4 percent too large, and explain the sign of the error.

(b) Find the formula that recovers $C$ from the reading.

(c) Determine what changes when the circuit has losses.

Here $C$ is the small-signal capacitance $dQ/dV$ of the whole device at a fixed bias. The test signal is small enough for the response to be linear. At first the device and leads have no losses, the inductance is treated as one lumped element, and any stray capacitance between the leads is shielded or has been subtracted. SI and engineering units are used.

## First estimate by scaling

The angular frequency is $\omega=2\pi f=6.283\times10^6\ \mathrm{rad/s}$. The two reactances are

$$
\frac{1}{\omega C}=159.2\ \Omega,\qquad \omega L=6.283\ \Omega .
$$

The same current flows through both elements, so their voltage amplitudes are in the ratio of the reactances:

$$
x=\frac{\omega L}{1/(\omega C)}=\omega^2LC=\frac{6.283}{159.2}\approx0.0395 .
$$

The inductor voltage is proportional to $di/dt$ and the capacitor voltage to $\int i\,dt$. For a sinusoidal current these have opposite signs. The inductor therefore cancels a fraction $x$ of the capacitor voltage, and the meter needs less voltage to drive a given current. It sees a smaller reactance, which it interprets as a larger capacitance. The expected error is about $+x$, or $+3.9$ percent.

## Exact solution of the loss-free circuit

Let $q$ be the charge on the capacitor and $i=dq/dt$ the current. The applied voltage is the sum of the two voltages:

$$
v(t)=L\frac{di}{dt}+\frac{q}{C}.
$$

Write each steady oscillation as the real part of a complex amplitude times $e^{j\omega t}$. A time derivative then becomes a factor $j\omega$, so the charge amplitude is $I/(j\omega)$, and

$$
V=\left(j\omega L+\frac{1}{j\omega C}\right)I .
$$

To bring the bracket over a common denominator, use $j\omega L\cdot j\omega C=-\omega^2LC=-x$:

$$
Z=\frac{V}{I}=\frac{1-x}{j\omega C},\qquad
Y=\frac1Z=j\omega\,\frac{C}{1-x}.
$$

A pure capacitor $C_m$ has admittance $j\omega C_m$. The reading is therefore

$$
\boxed{C_m=\frac{C}{1-\omega^2LC}}
$$

and its error relative to the true capacitance is

$$
\frac{C_m-C}{C}=\frac{1}{1-x}-1=\frac{x}{1-x}.
$$

With $x=0.03948$,

$$
C_m=\frac{1\ \mathrm{nF}}{0.96052}=1.0411\ \mathrm{nF},
$$

which is 4.11 percent too large. Solving the differential equation in time for a periodic response to a cosine drive, without using impedances, also gives $1.0411\ \mathrm{nF}$.

The voltages show the cause. The capacitor voltage is

$$
V_C=\frac{I}{j\omega C}=\frac{YV}{j\omega C}=\frac{V}{1-x}.
$$

For a drive of 1 V, this is 1.0411 V across the capacitor and $1-1.0411=-0.0411$ V across the inductor. The capacitor itself has not changed. It receives more voltage than the meter applies and draws proportionally more current.

**Correcting the reading.** Multiply the boxed equation by its denominator and collect the terms in $C$:

$$
C_m-\omega^2LC\,C_m=C
\quad\Longrightarrow\quad
C=\frac{C_m}{1+\omega^2LC_m}.
$$

Here $\omega^2LC_m=0.03948\times1.0411=0.0411$, so $C=1.0411/1.0411=1.000\ \mathrm{nF}$.

## Comparison of the estimate and the exact result

The estimate gives 3.95 percent and the exact result 4.11 percent. Their difference is

$$
\frac{x}{1-x}-x=\frac{x^2}{1-x}\approx0.0016,
$$

or 0.16 percent of $C$. The estimate omits a feedback: the extra current also increases the inductor voltage, which raises the capacitor voltage further. For $x<1$ the successive contributions form the series $x+x^2+x^3+\dots=x/(1-x)$.

The estimate is also the exact error relative to the reading instead of the true value, because $(C_m-C)/C_m=1-(1-x)=x$.

**Low frequency.** For $x\ll1$ the error is close to $\omega^2LC$, so it grows as the square of the frequency. With the same $L$ and $C$, it is 0.0395 percent at 100 kHz. In this loss-free circuit, a second measurement at lower frequency can therefore reveal the inductance, provided that the device capacitance itself is the same at both frequencies.

**Resonance.** The denominator vanishes at

$$
f_0=\frac{1}{2\pi\sqrt{LC}}=5.03\ \mathrm{MHz},\qquad x=\left(\frac{f}{f_0}\right)^2 .
$$

The loss-free formula diverges there. Series resistance keeps the current finite, but a capacitance calculated from the imaginary part of $Z$ alone still diverges. Above $f_0$ the inductor voltage exceeds the capacitor voltage, and the circuit as a whole is inductive. At 10 MHz, $x=3.948$ and the reading is $1/(1-3.948)=-0.339\ \mathrm{nF}$. The negative value describes the leads and device together, not a negative device capacitance.

**Dependence on bias.** Suppose the device capacitance falls to 0.2 nF in depletion, with the same leads and frequency. Then $x$ falls by a factor of five and the error is 0.80 percent. The inductance thus stretches the C-V curve unevenly: the ratio of the two capacitances is overstated by a factor $1.0411/1.0080=1.033$. One constant scale factor cannot repair the whole curve, whereas the correction formula can be applied point by point.

## Circuits with losses

**Series resistance.** Let $R$ be the resistance of the substrate, contacts and leads. Since $1/j=-j$,

$$
Z=R-j\,\frac{1-x}{\omega C}.
$$

In series mode the meter models the circuit as a resistor in series with a capacitor. It uses only the imaginary part of $Z$, and its capacitance reading remains $C/(1-x)$.

In parallel mode it reports $\operatorname{Im}(Y)/\omega$. Multiplying the numerator and denominator of $1/Z$ by the complex conjugate of $Z$ gives

$$
Y=\frac{R+j(1-x)/(\omega C)}{R^2+(1-x)^2/(\omega C)^2}.
$$

Multiply top and bottom by $(\omega C)^2$, take the imaginary part and divide by $\omega$:

$$
C_{m,p}=\frac{C(1-x)}{(1-x)^2+(\omega RC)^2}.
$$

Below resonance, resistance lowers this reading. For $R=10\ \Omega$ it is $1.0367\ \mathrm{nF}$. The errors cancel when $C_{m,p}=C$, which requires

$$
(\omega RC)^2=(1-x)-(1-x)^2=x(1-x).
$$

Hence

$$
R=\frac{\sqrt{x(1-x)}}{\omega C}
=159.2\ \Omega\times\sqrt{0.03948\times0.96052}
\approx31\ \Omega .
$$

A correct parallel-mode value therefore does not prove that the leads are harmless. A lower frequency does not help in this case: both errors shrink together, and with this $R$ their sum stays below 0.05 percent at all frequencies below 1 MHz. With series resistance, the correction formula for $C$ should be applied to the series-mode reading, where it remains exact as long as the device has no parallel conductance. If a conductance $G$ lies in parallel with $C$, the corrected series-mode value is $C[1+(G/\omega C)^2]$, which is 0.025 percent too large for $G=0.1\ \mathrm{mS}$ and 2.5 percent too large for $G=1\ \mathrm{mS}$. In that case subtract $R+j\omega L$ from the measured impedance and read $G$ and $C$ from the admittance that remains.

**Parallel conductance.** Now set $R=0$ and give the device a conductance $G$ in parallel with $C$. Its admittance is $Y_d=G+j\omega C$, and

$$
Y=\frac{1}{j\omega L+1/Y_d}
=\frac{Y_d}{1+j\omega LY_d}
=\frac{G+j\omega C}{(1-x)+j\omega LG}.
$$

Multiply top and bottom by the conjugate of the denominator. The real part of the new numerator is $G(1-x)+\omega^2LCG=G$, so the measured conductance is

$$
G_m=\frac{G}{(1-x)^2+(\omega LG)^2}.
$$

For a chosen $G=0.100\ \mathrm{mS}$, the second term in the denominator is negligible and $G_m=0.1084\ \mathrm{mS}$. This is 8.4 percent too large, about twice the relative error in capacitance. The dissipated power explains the factor: it varies as the square of the device voltage, which is raised by nearly $1/(1-x)$. Whether it affects an interface-trap analysis depends on the oxide capacitance used there. Suppose this is the accumulation reading, taken at the same frequency through the same leads, with negligible series resistance. Subtracting its impedance from that of the device in depletion then also subtracts $j\omega L$, and the inductance cancels. If the oxide capacitance is instead known independently, an error remains unless the readings are corrected first.

## A MOS capacitor with these values

Take a round gate on SiO₂ and p-type silicon, in accumulation at 300 K. Let the whole device have an equivalent oxide thickness $t=10\ \mathrm{nm}$, defined by $C=\varepsilon_{ox}A/t$ with relative permittivity 3.9. Then $A=Ct/\varepsilon_{ox}=0.290\ \mathrm{mm^2}$, a gate diameter of 0.61 mm. If the uncorrected reading is used with the known area, the thickness appears to be

$$
t_m=\frac{\varepsilon_{ox}A}{C_m}=t(1-x)=9.61\ \mathrm{nm},
$$

about 0.4 nm too small.

These are plausible values for a large test capacitor, but 1 µH is a large lead inductance. At a rough 1 µH per metre it represents a metre of separated wires; short, well-compensated leads leave much less. Real devices also break the assumption of zero resistance. For a rough resistivity of 1 Ω cm and a wafer 500 µm thick, a straight current column under the gate has resistance 17.3 Ω. With an ideal contact over the whole back surface, this is an upper bound on the substrate resistance, because current that can spread meets less resistance. Substrate resistance alone therefore leaves the parallel-mode reading between 1.028 and 1.041 nF, an excess of 2.8 to 4.1 percent.

**Unshielded leads.** The leads are short compared with the 300 m wavelength, but they have capacitance. If the field inside the wires is neglected, waves on an air-insulated pair travel at the speed of light $c$, so the inductance and capacitance per metre have the product $1/c^2$. One metre with 1 µH then has 11.1 pF, or 1.1 percent of $C$. Dividing the pair into many small sections of series inductance and shunt capacitance gives a reading of 1.053 nF. Subtracting the reading taken with the far end open leaves 1.042 nF. The open correction removes most of the stray-capacitance error but leaves the inductance error.

**Accumulation layer.** The holes at the silicon surface form a capacitance in series with the oxide. In strong accumulation with classical statistics, the sheet charge $Q$ grows as $e^{e\psi/2kT}$, where $e$ is the elementary charge and $\psi$ the band bending in volts. The factor one half arises because Poisson's equation makes $Q^2$ proportional to the surface hole density. Hence $C_{acc}=dQ/d\psi=eQ/(2kT)$ per unit area. With $Q=\varepsilon_{ox}F$ and a chosen oxide field $F=2\ \mathrm{MV/cm}$, the layer is equivalent to an oxide thickness

$$
\frac{\varepsilon_{ox}}{C_{acc}}=\frac{2kT}{eF}=0.26\ \mathrm{nm}.
$$

On this classical estimate, the physical oxide would be about 9.7 nm thick. This layer is already included in $C$ and does not alter the inductance error. The value 0.26 nm is rough: the classical surface density, $5.6\times10^{19}\ \mathrm{cm^{-3}}$, exceeds the effective density of states of the valence band, roughly $3\times10^{19}\ \mathrm{cm^{-3}}$. Degeneracy and quantum confinement, both neglected here, make the equivalent layer thicker. A one-dimensional self-consistent effective-mass model of the holes, with wave functions that vanish at the oxide interface, gives roughly 0.7 to 0.8 nm, depending on the hole masses assumed. Letting the wave functions penetrate the oxide lowers this by roughly 0.05 to 0.08 nm, to about 0.6 to 0.7 nm. The physical oxide would then be about 9.2 to 9.4 nm thick.

**Leakage.** The chosen field is well below a rough breakdown field of 10 MV/cm. For a defect-free barrier of about 3.1 eV, a semiclassical estimate puts the tunnelling conductance more than twenty orders of magnitude below $\omega C$, which is negligible. The exact power of ten is uncertain, because it depends exponentially on the barrier height and the tunnelling mass. Conduction through defects is not included in that estimate.

Most of the values used here are in the numerical output, with further digits.

## Computed results

```
MAIN PROBLEM
True capacitance C: 1.000 nF
Lead inductance L: 1.000 uH
Frequency f: 1.000 MHz
Angular frequency: 6.28319e+06 rad/s
Capacitor reactance 1/(wC): 159.155 ohm
Inductor reactance wL: 6.2832 ohm
x = w^2 L C: 0.03948
Apparent capacitance, formula: 1.04110 nF
Apparent capacitance, simulated: 1.04110 nF
Relative error: 4.110 %
First-order error x: 3.948 %
Capacitor voltage for 1 V drive: 1.04110 V
Inductor voltage for 1 V drive: -0.04110 V
Corrected capacitance: 1.00000 nF
FREQUENCY AND BIAS
Error at 100 kHz: 0.0395 %
Resonance frequency: 5.0329 MHz
Reading at 10 MHz: -0.3392 nF
Error at 1 MHz for 0.2 nF: 0.796 %
LOSSES
R that hides the error in parallel mode: 30.99 ohm
Parallel reading with R = 10 ohm: 1.0367 nF
Device conductance G, chosen: 0.100 mS
Apparent conductance: 0.10839 mS
Conductance error: 8.39 %
MOS EXAMPLE
Equivalent oxide thickness: 10.00 nm
Gate area: 0.2896 mm2
Gate diameter: 0.607 mm
Apparent equivalent thickness: 9.605 nm
NEGLECTED EFFECTS
Substrate resistivity, rough: 1.0 ohm cm
Wafer thickness, rough: 500 um
Substrate resistance, upper bound: 17.27 ohm
Parallel reading with that bound: 1.0280 nF
Lead length at 1 uH/m: 1.00 m
Wavelength in air: 299.8 m
Capacitance of the leads: 11.13 pF
Reading with unshielded leads: 1.0527 nF
Same, open reading subtracted: 1.0416 nF
Temperature: 300 K
Oxide field, chosen: 2.0 MV/cm
Breakdown field, rough: 10 MV/cm
Acceptor doping, rough: 1.5e+16 cm-3
Accumulation layer as oxide thickness: 0.259 nm
Physical oxide thickness, classical: 9.74 nm
Surface hole density, classical: 5.57e+19 cm-3
Valence density of states, rough: 3e+19 cm-3
Barrier, rough: 3.1 eV
Tunnelling mass, rough: 0.42 electron masses
Gate Fermi wave number, rough: 17.5 nm-1
Voltage across oxide: 1.948 V
WKB exponent: 93.5 (no unit)
Tunnel conductance / (wC), estimate: 2e-30
```
